# Symmetry Filtering: Why Crystalline Tunnel Barriers Exceed Julliere's Magnetoresistance: test program

```python
"""Symmetry filtering in a ferromagnet / crystalline barrier / ferromagnet stack.

Result under test: if the slowest evanescent barrier state is Delta1 at k=0 and
only majority electrons have a Delta1 state at the Fermi level, the coherent
magnetoresistance TMR=(G_P-G_AP)/G_AP far exceeds Julliere's 2P^2/(1-P^2).
At k=0 the P/AP ratio grows exponentially with the number N of barrier layers;
after integration over k, <T_ud>/<T_uu> tends to C/N, so TMR tends to N/(2C).

Symbols: k = in-plane wave vector times lattice constant; kappa = decay per layer;
u/d = majority/minority (+1/-1); P = polarization of the surface density of states.
Electrode orbitals: z2, xz, yz, xy. Barrier orbitals: s, px, py, pz.
Energies are in eV from the Fermi level. Parameters are round, iron/MgO-like.
"""
import numpy as np
from scipy import constants as const

# electrode
SPLIT = 2.0
DD_SIGMA, DD_PI, DD_DELTA = -0.7, 0.7, -0.1
LEVEL_Z2, LEVEL_T2G = 2.2, -1.2
V_ELEC = np.array([DD_SIGMA, DD_PI, DD_PI, DD_DELTA])
# barrier
COND_EDGE, VAL_EDGE = 3.6, -4.2
SS, SP, PP_SIGMA, PP_PI = -0.6, 1.8, 0.6, 0.5
LEVEL_S = COND_EDGE - 6 * SS
LEVEL_P = VAL_EDGE - 2 * PP_SIGMA - 4 * PP_PI
HOP = np.diag([SS, PP_PI, PP_PI, PP_SIGMA]).astype(float)
HOP[0, 3], HOP[3, 0] = SP, -SP          # from layer n (row) to n+1 (column)
# interface bonds: rows electrode orbitals, columns barrier orbitals
SD, PD_SIGMA, PD_PI = -0.8, -0.8, 0.5
W_LEFT, W_RIGHT = np.zeros((4, 4)), np.zeros((4, 4))
for W, sign in ((W_LEFT, -1), (W_RIGHT, 1)):
    W[0, 0], W[0, 3] = SD, sign * PD_SIGMA
    W[1, 1] = W[2, 2] = sign * PD_PI
# geometry and example
LAYER_NM, CELL_NM, N_EX = 0.21, 0.287, 7
UP, DN = 1, -1


def electrode_levels(spin, kx, ky, same_delta1=False):
    cx, cy = np.cos(kx), np.cos(ky)
    spin_z2 = UP if same_delta1 else spin
    tau = DD_SIGMA / 4 + 3 * DD_DELTA / 4
    t2g = LEVEL_T2G - spin * SPLIT / 2
    return np.stack([LEVEL_Z2 - spin_z2 * SPLIT / 2 + 2 * tau * (cx + cy),
                     t2g + 2 * DD_PI * cx + 2 * DD_DELTA * cy,
                     t2g + 2 * DD_PI * cy + 2 * DD_DELTA * cx,
                     t2g + 2 * DD_PI * (cx + cy)], axis=-1)


def surface_green(E, spin, kx, ky, same_delta1=False):
    """Retarded surface Green function of each semi-infinite orbital chain."""
    x = np.asarray(E)[..., None] - electrode_levels(spin, kx, ky, same_delta1)
    disc = x**2 - 4 * V_ELEC**2
    root = np.sqrt(np.abs(disc))
    return np.where(disc < 0, x - 1j * root, x - np.sign(x) * root) / (2 * V_ELEC**2)


def barrier_layer(kx, ky):
    cx, cy = np.cos(kx), np.cos(ky)
    H = np.zeros((len(kx), 4, 4), complex)
    H[:, 0, 0] = LEVEL_S + 2 * SS * (cx + cy)
    H[:, 1, 1] = LEVEL_P + 2 * PP_SIGMA * cx + 2 * PP_PI * cy
    H[:, 2, 2] = LEVEL_P + 2 * PP_SIGMA * cy + 2 * PP_PI * cx
    H[:, 3, 3] = LEVEL_P + 2 * PP_PI * (cx + cy)
    for col, k in ((1, kx), (2, ky)):
        H[:, 0, col] = 2j * SP * np.sin(k)
        H[:, col, 0] = -2j * SP * np.sin(k)
    return H


def contact(g, W):
    sigma = np.einsum('oi,ko,oj->kij', W, g, W)
    gamma = np.einsum('oi,ko,oj->kij', W, -2 * g.imag, W)
    return sigma, gamma


def transmit(E, counts, kx, ky, bias=0.0, same_delta1=False):
    """Transmission at each k for all spin pairs and barrier thicknesses."""
    last, eye, H = max(counts), np.eye(4), barrier_layer(kx, ky)
    right = {s: contact(surface_green(E + bias / 2, s, kx, ky, same_delta1), W_RIGHT)
             for s in (UP, DN)}
    out = {}
    for sl in (UP, DN):
        g_left = surface_green(E - bias / 2, sl, kx, ky, same_delta1)
        inner, gamma_left = contact(g_left, W_LEFT)
        chain = None
        for n in range(1, last + 1):
            potential = bias * (0.5 - n / (last + 1))
            A = (E - potential) * eye - H - inner
            if n in counts:
                for sr in (UP, DN):
                    G = np.linalg.inv(A - right[sr][0])
                    if chain is not None:
                        G = chain @ G
                    X = gamma_left @ G @ right[sr][1]
                    out[n, sl, sr] = np.sum(X * G.conj(), axis=(1, 2)).real
            g = np.linalg.inv(A)
            chain = (g if chain is None else chain @ g) @ HOP
            inner = HOP.T @ g @ HOP
    return out


def wave_matching(E, N, kx, ky, sl, sr):
    """Same transmission from incident, reflected and transmitted waves."""
    karr = (np.array([kx]), np.array([ky]))
    H = barrier_layer(*karr)[0]

    def outgoing(x):
        lam = []
        for xo, v in zip(x, V_ELEC):
            r = np.roots([1, -xo / v, 1])
            if abs(xo) < 2 * abs(v):
                lam.append(r[np.argmin(v * r.imag)])
            else:
                lam.append(r[np.argmin(abs(r))])
        return np.array(lam, complex)

    xl = E - electrode_levels(sl, *karr)[0]
    xr = E - electrode_levels(sr, *karr)[0]
    ll, lr = outgoing(xl), outgoing(xr)
    size = 4 * (N + 2)
    M = np.zeros((size, size), complex)
    M[:4, :4] = np.diag(xl - V_ELEC * ll)
    M[-4:, -4:] = np.diag(xr - V_ELEC * lr)
    for n in range(1, N + 1):
        M[4*n:4*n+4, 4*n:4*n+4] = E * np.eye(4) - H
    for n in range(N + 1):
        bond = W_LEFT if n == 0 else (W_RIGHT.T if n == N else HOP)
        M[4*n:4*n+4, 4*n+4:4*n+8] = -bond
        M[4*n+4:4*n+8, 4*n:4*n+4] = -bond.T
    flux_l, flux_r = -V_ELEC * ll.imag, -V_ELEC * lr.imag
    total = 0.0
    for o in range(4):
        if abs(xl[o]) < 2 * abs(V_ELEC[o]):
            rhs = np.zeros(size, complex)
            rhs[o] = -(xl[o] - V_ELEC[o] * ll[o].conj())
            rhs[4:8] = W_LEFT[o]
            t = np.linalg.solve(M, rhs)[-4:]
            total += np.sum(abs(t)**2 * flux_r) / flux_l[o]
    return total


def decay_constants(E, kx, ky):
    """All four decay constants, from eigenvalues of the layer transfer matrix."""
    inv = np.linalg.inv(HOP)
    M = np.zeros((len(kx), 8, 8), complex)
    M[:, :4, :4] = inv @ (E * np.eye(4) - barrier_layer(kx, ky))
    M[:, :4, 4:] = -inv @ HOP.T
    M[:, 4:, :4] = np.eye(4)
    logs = np.sort(np.log(abs(np.linalg.eigvals(M))), axis=1)
    return logs[:, 4:]


def decay_formula(E):
    """k=0: two Delta1 constants from a quadratic in cosh(kappa), and Delta5."""
    A = LEVEL_S + 4 * SS - E
    B = LEVEL_P + 4 * PP_PI - E
    c = np.roots([4 * (SS * PP_SIGMA + SP**2), 2 * (A * PP_SIGMA + B * SS),
                  A * B - 4 * SP**2])
    delta1 = np.sort(np.arccosh(abs(c)))
    centre5 = LEVEL_P + 2 * PP_SIGMA + 2 * PP_PI
    return delta1[0], delta1[1], np.arccosh((E - centre5) / (2 * PP_PI))


def mesh(n, kmax=np.pi):
    """Midpoint mesh of one quadrant, folded on its diagonal."""
    i, j = np.triu_indices(n)
    w = np.where(i == j, 1.0, 2.0)
    return (i + 0.5) * kmax / n, (j + 0.5) * kmax / n, w / w.sum()


def conductances(T, N, w):
    return (w @ (T[N, UP, UP] + T[N, DN, DN]), w @ (T[N, UP, DN] + T[N, DN, UP]))


def ratio(gp, gap):
    return gp / gap - 1


def densities(kx, ky, same_delta1=False):
    return [-surface_green(0.0, s, kx, ky, same_delta1).imag / np.pi for s in (UP, DN)]


def julliere(kx, ky, w, same_delta1=False):
    u, d = [w @ r.sum(axis=1) for r in densities(kx, ky, same_delta1)]
    P = (u - d) / (u + d)
    return u, d, P, 2 * P**2 / (1 - P**2)


# ---- barrier decay: formula against transfer matrix, throughout the gap
zero = np.array([0.0])
for E in np.linspace(VAL_EDGE + 0.2, COND_EDGE - 0.2, 15):
    k1, k1b, k5 = decay_formula(E)
    assert np.allclose(decay_constants(E, zero, zero)[0],
                       np.sort([k1, k1b, k5, k5]), atol=1e-6)
    assert k1 < k5 and k1 < k1b
kap1, kap1b, kap5 = decay_formula(0.0)
kx, ky, w = mesh(40)
slow = decay_constants(0.0, kx, ky)[:, 0]
assert np.argmin(slow) == 0 and slow.min() > kap1
kt = 0.02
alpha = 2 * (decay_constants(0.0, np.array([kt]), zero)[0, 0] - kap1) / kt**2
assert alpha > 0

# conduction mass along z, from diagonalization and from second-order coupling
q = 0.01
Hq = barrier_layer(zero, zero)[0] + HOP * np.exp(1j * q) + HOP.T * np.exp(-1j * q)
rise = np.linalg.eigvalsh(Hq)[-1] - COND_EDGE
curv = rise / q**2
assert abs(curv / (abs(SS) + 4 * SP**2 / (COND_EDGE - VAL_EDGE)) - 1) < 1e-3
mass = const.hbar**2 / (2 * curv * const.e * (LAYER_NM * 1e-9)**2) / const.m_e

# ---- electrode: normalization of density, Fermi-level content at k=0
Egrid = np.linspace(-8, 8, 16001)
kz = np.zeros_like(Egrid)
norm = -surface_green(Egrid, UP, kz, kz).imag.sum(axis=0) * (Egrid[1] - Egrid[0]) / np.pi
assert np.allclose(norm, 1, atol=2e-3)
open_u, open_d = [abs(electrode_levels(s, zero, zero)[0]) < 2 * abs(V_ELEC)
                  for s in (UP, DN)]
assert open_u[0] and not open_d[0] and open_u[1] and open_d[1]
edge_d = electrode_levels(DN, zero, zero)[0, 0] - 2 * abs(DD_SIGMA)

# ---- transmission against direct wave matching, and left-right symmetry
ka, kb = np.array([0.3]), np.array([0.5])
Tcheck = transmit(0.0, [1, 4], ka, kb)
for N in (1, 4):
    for sl in (UP, DN):
        for sr in (UP, DN):
            assert np.isclose(Tcheck[N, sl, sr][0],
                              wave_matching(0.0, N, 0.3, 0.5, sl, sr), rtol=1e-7)
    assert np.isclose(Tcheck[N, UP, DN][0], Tcheck[N, DN, UP][0], rtol=1e-7)

# ---- k=0: parallel decays as Delta1, antiparallel as Delta5
T0 = transmit(0.0, [N_EX, 20, 24], zero, zero)
rate_p = np.log(T0[20, UP, UP][0] / T0[24, UP, UP][0]) / 8
rate_ap = np.log(T0[20, UP, DN][0] / T0[24, UP, DN][0]) / 8
assert abs(rate_p - kap1) < 1e-3 and abs(rate_ap - kap5) < 1e-3

# ---- thick barrier: one surviving state, and the C/N law after k integration
bx, by, bw = mesh(30, 1.0)
Tt = transmit(0.0, [80, 160], bx, by)
assert np.allclose(Tt[80, UP, UP] * Tt[80, DN, DN]
                   / (Tt[80, UP, DN] * Tt[80, DN, UP]), 1, atol=1e-4)
ks = 0.003
Ts = transmit(0.0, [160], np.array([ks]), zero)
c_entry = Ts[160, UP, DN][0] / Ts[160, UP, UP][0] / ks**2
C_pred = c_entry / alpha
C_num = {N: N * (bw @ Tt[N, UP, DN]) / (bw @ Tt[N, UP, UP]) for N in (80, 160)}
C_extrap = 2 * C_num[160] - C_num[80]
assert abs(C_extrap / C_pred - 1) < 0.03    # remaining error is of order 1/N^2

# ---- Julliere value, and its recovery with symmetry-blind random couplings
rho_u, rho_d, P, tmr_j = julliere(kx, ky, w)
rx, ry, rw = mesh(30)
ru, rd = [(rw[:, None] * r).ravel() for r in densities(rx, ry)]
M2 = np.random.default_rng(1).exponential(size=(ru.size, ru.size))
tmr_random = ratio(ru @ M2 @ ru + rd @ M2 @ rd, ru @ M2 @ rd + rd @ M2 @ ru)
assert abs(tmr_random - julliere(rx, ry, rw)[3]) < 0.02   # sampling noise

# ---- coherent junctions
counts = [3, 5, 7, 9, 11]
T = transmit(0.0, counts, kx, ky)
G = {N: conductances(T, N, w) for N in counts}
tmr = {N: ratio(*G[N]) for N in counts}
gp, gap = G[N_EX]
fx, fy, fw = mesh(60)
tmr_fine = ratio(*conductances(transmit(0.0, [N_EX], fx, fy), N_EX, fw))
assert abs(tmr_fine / tmr[N_EX] - 1) < 0.02
assert abs(julliere(fx, fy, fw)[2] - P) < 0.01
assert tmr[N_EX] > 5 * tmr_j and tmr[11] > tmr[3]

# ---- causal control: the same Delta1 band for both spins
Tc = transmit(0.0, [N_EX], kx, ky, same_delta1=True)
tmr_c = ratio(*conductances(Tc, N_EX, w))
P_c, tmr_jc = julliere(kx, ky, w, True)[2:]
assert tmr_c < tmr_jc and tmr_c < 0.1 * tmr[N_EX]

# ---- sizes of neglected effects
nodes, wts = np.polynomial.legendre.leggauss(8)
temperature = 300.0
kT = const.k * temperature / const.e
fermi = (nodes + 1) / 2
thermal = np.zeros(2)
for f, wt in zip(fermi, wts / 2):
    Te = transmit(kT * np.log((1 - f) / f), [N_EX], kx, ky)
    thermal += wt * np.array(conductances(Te, N_EX, w))
bias = 0.5
current = np.zeros(2)
for x, wt in zip(nodes, wts / 2):
    Te = transmit(x * bias / 2, [N_EX], kx, ky, bias=bias)
    current += wt * np.array(conductances(Te, N_EX, w))
field = bias / (N_EX * LAYER_NM) * 10


def with_wrong_spin(p):
    mix = 2 * p * (1 - p)
    return ratio((1 - mix) * gp + mix * gap, (1 - mix) * gap + mix * gp)


moment_loss, spin_orbit, scrambled = 0.02, 0.05, 0.05
p_magnon, p_so = moment_loss / 2, (spin_orbit / SPLIT)**2
tmr_scr = ratio(gp * (1 + scrambled), gap + scrambled * gp / (1 + tmr_j))
RA_UNIT = const.h / const.e**2 * CELL_NM**2 * 1e-6

# ---- report
print(f"exchange splitting: {SPLIT:.1f} eV")
print("electrode hoppings sigma,pi,delta:", DD_SIGMA, DD_PI, DD_DELTA, "eV")
print("electrode levels z2,t2g:", LEVEL_Z2, LEVEL_T2G, "eV")
print("barrier hoppings ss,sp,pp-sigma,pp-pi:", SS, SP, PP_SIGMA, PP_PI, "eV")
print(f"barrier levels s,p: {LEVEL_S:.1f}, {LEVEL_P:.1f} eV")
print("interface sd,pd-sigma,pd-pi:", SD, PD_SIGMA, PD_PI, "eV")
print(f"barrier edges: {VAL_EDGE:.1f}, {COND_EDGE:.1f} eV")
print(f"barrier gap: {COND_EDGE - VAL_EDGE:.1f} eV")
print(f"barrier conduction mass: {mass:.3f} m_e")
print(f"layer spacing, in-plane cell: {LAYER_NM}, {CELL_NM} nm")
print(f"example: {N_EX} layers, {N_EX * LAYER_NM:.2f} nm")
print("open at k=0, majority z2,xz,yz,xy:", open_u.astype(int))
print("open at k=0, minority z2,xz,yz,xy:", open_d.astype(int))
print(f"minority Delta1 edge above E_F: {edge_d:.2f} eV")
print(f"kappa Delta1 slow: {kap1:.4f} /layer = {kap1 / LAYER_NM:.2f} /nm")
print(f"kappa Delta1 second: {kap1b:.4f} /layer")
print(f"kappa Delta5: {kap5:.4f} /layer = {kap5 / LAYER_NM:.2f} /nm")
print(f"k=0 rates from transmission P, AP: {rate_p:.4f}, {rate_ap:.4f} /layer")
print(f"k=0, 7 layers: T_uu={T0[N_EX, UP, UP][0]:.3e}, T_ud={T0[N_EX, UP, DN][0]:.3e}")
print(f"alpha: {alpha:.4f}; entry coefficient c: {c_entry:.5f}")
print(f"C=c/alpha: {C_pred:.5f}; extrapolated integral: {C_extrap:.5f}")
print(f"N<T_ud>/<T_uu> at N=80, 160: {C_num[80]:.5f}, {C_num[160]:.5f}")
print(f"surface density majority, minority: {rho_u:.3f}, {rho_d:.3f} /eV/cell")
print(f"density polarization P: {P:.3f}")
print(f"Julliere TMR: {100 * tmr_j:.1f} %")
print(f"random-coupling TMR: {100 * tmr_random:.1f} %")
for N in counts:
    print(f"N={N}: {N * LAYER_NM:.2f} nm, RA_P={RA_UNIT / G[N][0]:.3g} ohm um2, "
          f"TMR={100 * tmr[N]:.0f} %")
print(f"example RA_AP: {RA_UNIT / gap:.3g} ohm um2")
print(f"example G_AP/G_P: {gap / gp:.5f}")
shares = [w @ T[N_EX, a, b] / gp for a, b in ((UP, UP), (DN, DN), (UP, DN))]
print("uu, dd, ud conductance over G_P: " + ", ".join(f"{s:.3e}" for s in shares))
print(f"control, Delta1 in both spins: P={P_c:.3f}")
print(f"control Julliere: {100 * tmr_jc:.1f} %; coherent TMR: {100 * tmr_c:.3f} %")
print(f"thermal energy at {temperature:.0f} K: {kT:.4f} eV")
print(f"TMR with thermal smearing: {100 * ratio(*thermal):.0f} %")
print(f"TMR at {bias} V: {100 * ratio(*current):.0f} %; field {field:.2f} MV/cm")
print(f"rough moment loss {moment_loss}: TMR {100 * with_wrong_spin(p_magnon):.0f} %")
print(f"rough spin-orbit {spin_orbit} eV: wrong-spin weight {p_so:.2e}")
print(f"TMR with that spin-orbit weight: {100 * with_wrong_spin(p_so):.0f} %")
print(f"scrambled conductance {scrambled} of G_P: TMR {100 * tmr_scr:.0f} %")
print("all good")
```

Printed output:

```
exchange splitting: 2.0 eV
electrode hoppings sigma,pi,delta: -0.7 0.7 -0.1 eV
electrode levels z2,t2g: 2.2 -1.2 eV
barrier hoppings ss,sp,pp-sigma,pp-pi: -0.6 1.8 0.6 0.5 eV
barrier levels s,p: 7.2, -7.4 eV
interface sd,pd-sigma,pd-pi: -0.8 -0.8 0.5 eV
barrier edges: -4.2, 3.6 eV
barrier gap: 7.8 eV
barrier conduction mass: 0.382 m_e
layer spacing, in-plane cell: 0.21, 0.287 nm
example: 7 layers, 1.47 nm
open at k=0, majority z2,xz,yz,xy: [1 1 1 0]
open at k=0, minority z2,xz,yz,xy: [0 1 1 0]
minority Delta1 edge above E_F: 0.80 eV
kappa Delta1 slow: 0.8475 /layer = 4.04 /nm
kappa Delta1 second: 1.5419 /layer
kappa Delta5: 2.3324 /layer = 11.11 /nm
k=0 rates from transmission P, AP: 0.8475, 2.3324 /layer
k=0, 7 layers: T_uu=1.930e-05, T_ud=1.292e-14
alpha: 0.7868; entry coefficient c: 0.06359
C=c/alpha: 0.08082; extrapolated integral: 0.08076
N<T_ud>/<T_uu> at N=80, 160: 0.08362, 0.08219
surface density majority, minority: 0.515, 0.862 /eV/cell
density polarization P: -0.252
Julliere TMR: 13.6 %
random-coupling TMR: 12.5 %
N=3: 0.63 nm, RA_P=1.92 ohm um2, TMR=1393 %
N=5: 1.05 nm, RA_P=117 ohm um2, TMR=1951 %
N=7: 1.47 nm, RA_P=5.62e+03 ohm um2, TMR=2827 %
N=9: 1.89 nm, RA_P=2.33e+05 ohm um2, TMR=3910 %
N=11: 2.31 nm, RA_P=8.88e+06 ohm um2, TMR=5095 %
example RA_AP: 1.65e+05 ohm um2
example G_AP/G_P: 0.03417
uu, dd, ud conductance over G_P: 9.994e-01, 5.888e-04, 1.708e-02
control, Delta1 in both spins: P=-0.349
control Julliere: 27.8 %; coherent TMR: 0.039 %
thermal energy at 300 K: 0.0259 eV
TMR with thermal smearing: 2827 %
TMR at 0.5 V: 2877 %; field 3.40 MV/cm
rough moment loss 0.02: TMR 1741 %
rough spin-orbit 0.05 eV: wrong-spin weight 6.25e-04
TMR with that spin-orbit weight: 2723 %
scrambled conductance 0.05 of G_P: TMR 1243 %
all good
```
